# Why aluminium-rich AlGaN emits mainly light polarised along c: a numerical check

```python
"""Result under test: in a bulk wurtzite model with equal dipole elements along all axes
and k terms that add no crystal anisotropy, the emission at the band edge favours
E parallel to c exactly when the crystal-field splitting delta is negative.
delta : energy of X,Y orbitals above Z (eV); so : spin-orbit splitting (eV)
w     : Z weight of a valence state (or its thermal mean)
rho   : (I_par - I_perp)/(I_par + I_perp), one in-plane axis against the c axis
x     : Al fraction; all material parameters are rough, rounded values."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e                                  # eV/K
C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18    # hbar^2/2m0, eV nm^2
DELTA_GAN, DELTA_ALN, SO = 0.010, -0.200, 0.020         # eV
M_LIGHT, M_HEAVY, M_EL = 0.25, 3.0, 0.30                # units of m0
D3, D4, C13_C33 = 8.0, -4.0, 0.25                       # eV, eV, ratio
A_GAN, A_ALN = 0.319, 0.311                             # nm
CA_GAN, CA_ALN = 1.626, 1.600                           # axial ratios c/a
T_ROOM, T_COLD, X_MAIN, N_REFR = 300.0, 10.0, 0.8, 2.4

# Orbital angular momentum on real p orbitals (X, Y, Z), and Pauli matrices
L = np.zeros((3, 3, 3), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[i, j, k], L[i, k, j] = -1j, 1j
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LZ2 = np.kron(L[2] @ L[2], np.eye(2))
L_SIGMA = sum(np.kron(L[i], PAULI[i]) for i in range(3))


def hamiltonian(delta, so=SO):
    return delta * LZ2 + so / 3 * L_SIGMA


def levels(delta, so=SO):
    """Closed forms: Gamma9, upper Gamma7, lower Gamma7, Z weight of upper Gamma7."""
    a = (delta - so / 3) / 2
    r = np.sqrt(a * a + 2 * so * so / 9)
    return delta + so / 3, a + r, a - r, (1 - a / r) / 2


def top_weight(delta):
    vec = np.linalg.eigh(hamiltonian(delta))[1][:, -1]
    return np.sum(abs(vec[4:])**2)


def rho_of(w):
    return (3 * w - 1) / (1 + w)


def delta_alloy(x):
    return DELTA_GAN + (DELTA_ALN - DELTA_GAN) * x


# Level formulas against diagonalization
for d in (-0.3, -0.05, -0.004, 0.003, 0.04, 0.2):
    for s in (0.01, 0.02, 0.07):
        e9, e7p, e7m, w7 = levels(d, s)
        val, vec = np.linalg.eigh(hamiltonian(d, s))
        assert np.allclose(np.sort([e9, e9, e7p, e7p, e7m, e7m]), val, atol=1e-12)
        w_top = np.sum(abs(vec[4:, -1])**2)
        assert abs(w_top - (w7 if d < 0 else 0)) < 1e-9
        assert (w_top > 2 / 3) == (d < 0)
cubic = np.linalg.eigvalsh(hamiltonian(0.0))
assert np.ptp(cubic[2:]) < 1e-12 and abs(cubic[-1] - cubic[0] - SO) < 1e-12
assert abs(levels(0.0)[3] - 2 / 3) < 1e-12
assert top_weight(-10.0) > 0.99999

# Dipole elements between s and p orbitals by integration over the sphere
uc, wu = np.polynomial.legendre.leggauss(12)
phi = np.arange(16) * 2 * np.pi / 16
U, PH = np.meshgrid(uc, phi, indexing="ij")
WEIGHT = wu[:, None] * (2 * np.pi / 16) * np.ones_like(U)
S_U = np.sqrt(1 - U**2)
UNIT = np.array([S_U * np.cos(PH), S_U * np.sin(PH), U])
s_orb = np.sqrt(1 / (4 * np.pi))
p_orb = np.sqrt(3 / (4 * np.pi)) * UNIT
DIPOLE = np.einsum("iab,jab,ab->ij", UNIT, p_orb, WEIGHT) * s_orb
assert np.allclose(DIPOLE, np.eye(3) / np.sqrt(3), atol=1e-12)


def thermal_intensity(delta, temp):
    """Emission for E along x, y, z, summed over electron spin, holes thermal."""
    val, vec = np.linalg.eigh(hamiltonian(delta))
    occ = np.exp((val - val[-1]) / (KB * temp))
    occ /= occ.sum()
    amp = np.einsum("ij,jsn->isn", DIPOLE, vec.reshape(3, 2, 6))
    return np.einsum("isn,n->i", abs(amp)**2, occ)


def thermal_weight(delta, temp):
    e9, e7p, e7m, w7 = levels(delta)
    e = np.array([e9, e7p, e7m])
    occ = np.exp((e - e.max()) / (KB * temp))
    return occ @ np.array([0, w7, 1 - w7]) / occ.sum()


def log_trace(delta, temp):
    return np.log(np.sum(np.exp(np.linalg.eigvalsh(hamiltonian(delta)) / (KB * temp))))


for temp in (50.0, 300.0, 600.0):
    means = []
    for d in (-0.2, -0.05, -0.002, 0.0, 0.002, 0.05, 0.2):
        ix, iy, iz = thermal_intensity(d, temp)
        w = thermal_weight(d, temp)
        assert abs(ix - iy) < 1e-12
        assert abs((iz - ix) / (iz + ix) - rho_of(w)) < 1e-10
        h = 1e-5
        slope = (log_trace(d + h, temp) - log_trace(d - h, temp)) / (2 * h)
        assert abs(1 - slope * KB * temp - w) < 1e-5
        means.append(w)
    assert np.all(np.diff(means) < 0) and abs(means[3] - 1 / 3) < 1e-12


def band_sum(delta, temp, inv_m_el, nk=60, nu=40, so=SO):
    """Mean Z weight over all k, and the k-space sum (nm^-3) of Boltzmann factors."""
    kt = KB * temp
    kmax = np.sqrt(30 * kt / (C * (inv_m_el + 1 / M_HEAVY)))
    gk, wk = np.polynomial.legendre.leggauss(nk)
    gu, wgu = np.polynomial.legendre.leggauss(nu)
    K, UU = np.meshgrid(kmax * (gk + 1) / 2, (gu + 1) / 2, indexing="ij")
    measure = (np.outer(wk * kmax / 2, wgu / 2) * K**2).ravel() / (2 * np.pi**2)
    K, UU = K.ravel(), UU.ravel()
    kv = np.stack([K * np.sqrt(1 - UU**2), 0 * K, K * UU], axis=1)
    kin = (K**2)[:, None, None] * np.eye(3) / M_HEAVY
    kin = kin + (1 / M_LIGHT - 1 / M_HEAVY) * kv[:, :, None] * kv[:, None, :]
    kin6 = np.einsum("nab,st->nasbt", kin, np.eye(2)).reshape(-1, 6, 6)
    h0 = hamiltonian(delta, so)
    val, vec = np.linalg.eigh(h0 - C * kin6)
    top = np.linalg.eigvalsh(h0)[-1]
    boltz = np.exp((val - top - C * inv_m_el * (K**2)[:, None]) / kt)
    boltz = boltz * measure[:, None]
    zw = np.sum(abs(vec[:, 4:, :])**2, axis=1)
    return np.sum(boltz * zw) / boltz.sum(), boltz.sum()


# k sum: cubic point is unpolarised, mean weight falls with delta, ellipsoid limit
k_means = [band_sum(d, T_ROOM, 1 / M_EL)[0] for d in (-0.1, -0.01, 0.0, 0.01, 0.1)]
assert abs(k_means[2] - 1 / 3) < 1e-8 and np.all(np.diff(k_means) < 0)
m_dos = (M_LIGHT * M_HEAVY**2)**(1 / 3)
ellipsoid = 2 * (m_dos * KB * T_ROOM / (4 * np.pi * C))**1.5
assert abs(band_sum(-100.0, T_ROOM, 0.0, so=0.0)[1] / ellipsoid - 1) < 0.01

# Strain: the normal strain minimises the elastic energy at fixed in-plane strain
ez_per_ex = minimize_scalar(lambda ez: 0.5 * ez**2 + 2 * C13_C33 * ez).x
assert abs(ez_per_ex + 2 * C13_C33) < 1e-6


def strain_xx(x):
    return A_ALN / (A_GAN + (A_ALN - A_GAN) * x) - 1


def strain_shift(x):
    exx = strain_xx(x)
    return D3 * (-2 * C13_C33 * exx) + 2 * D4 * exx


x_relaxed = brentq(delta_alloy, 0, 1)
x_strained = brentq(lambda x: delta_alloy(x) + strain_shift(x), 0, 1)
assert top_weight(delta_alloy(x_strained - 0.01) + strain_shift(x_strained - 0.01)) < 1e-9
assert top_weight(delta_alloy(x_strained + 0.01) + strain_shift(x_strained + 0.01)) > 2 / 3
log_ca = np.log(CA_ALN / CA_GAN)                # eps_zz - eps_xx between the two ends
shift_ca = D3 * (2 * log_ca / 3) + 2 * D4 * (-log_ca / 3)
assert shift_ca < 0

# Hard-wall well along c: width at which confinement cancels the crystal field
d_main = delta_alloy(X_MAIN)
well_coeff = C * np.pi**2 * (1 / M_LIGHT - 1 / M_HEAVY)
width_switch = np.sqrt(well_coeff / -d_main)


def well_top_weight(width, n=50):
    step = width / (n + 1)
    minus_d2 = (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / step**2
    inv_mass = np.kron(np.diag([1 / M_HEAVY, 1 / M_HEAVY, 1 / M_LIGHT]), np.eye(2))
    full = np.kron(np.eye(n), hamiltonian(d_main)) - C * np.kron(minus_d2, inv_mass)
    vec = np.linalg.eigh(full)[1][:, -1].reshape(n, 6)
    return np.sum(abs(vec[:, 4:])**2)


assert well_top_weight(0.97 * width_switch) < 1e-6
assert well_top_weight(1.03 * width_switch) > 2 / 3

# Escape through one flat c-plane face, Fresnel reflection left out
cos_c = np.sqrt(1 - 1 / N_REFR**2)
esc_z = 0.75 * (2 / 3 - cos_c + cos_c**3 / 3)
esc_xy = 0.375 * ((1 - cos_c) + (1 - cos_c**3) / 3)
cone_u = cos_c + (1 - cos_c) * (uc + 1) / 2
CU, CP = np.meshgrid(cone_u, phi, indexing="ij")
cone_w = wu[:, None] * (1 - cos_c) / 2 * (2 * np.pi / 16)
norm = 8 * np.pi / 3
assert abs(np.sum(cone_w * (1 - CU**2)) / norm - esc_z) < 1e-10
assert abs(np.sum(cone_w * (1 - (1 - CU**2) * np.cos(CP)**2)) / norm - esc_xy) < 1e-10

# Main case and the sizes of neglected effects
w_main, w_gan = thermal_weight(d_main, T_ROOM), thermal_weight(DELTA_GAN, T_ROOM)
wk_main = band_sum(d_main, T_ROOM, 1 / M_EL)[0]
wk_fine = band_sum(d_main, T_ROOM, 1 / M_EL, 120, 80)[0]
wk_gan = band_sum(DELTA_GAN, T_ROOM, 1 / M_EL)[0]
assert abs(wk_main - wk_fine) < 1e-6
assert rho_of(wk_main) > 0 > rho_of(wk_gan)
n_v = band_sum(d_main, T_ROOM, 0.0)[1] * 1e21
ratio_p = 0.9


def unequal_dipoles(x):
    w = thermal_weight(delta_alloy(x), T_ROOM)
    return ratio_p * w - (1 - w) / 2


x_unequal = brentq(unequal_dipoles, 0, 0.9)
e9, e7p, e7m, w7 = levels(d_main)

print(f"Crystal field, GaN end: {1e3*DELTA_GAN:.0f} meV; AlN end: {1e3*DELTA_ALN:.0f} meV")
print(f"Spin-orbit splitting: {1e3*SO:.0f} meV")
print(f"Thermal energy at {T_ROOM:.0f} K: {1e3*KB*T_ROOM:.2f} meV")
print("x | delta, G9, G7+, G7- (meV) | top-state w | mean w, rho at 300 K")
for x in (0.0, 0.2, 0.5, 0.8, 1.0):
    d = delta_alloy(x)
    q9, qp, qm, _ = levels(d)
    w = thermal_weight(d, T_ROOM)
    print(f"{x:.1f} | {1e3*d:.1f}, {1e3*q9:.2f}, {1e3*qp:.2f}, {1e3*qm:.2f}"
          f" | {top_weight(d):.4f} | {w:.4f}, {rho_of(w):.3f}")
print(f"Z weight of upper G7 at delta = 0: {levels(0.0)[3]:.4f}")
print(f"rho of that state alone: {rho_of(levels(0.0)[3]):.3f}")
print(f"Z weight of upper G7 at GaN end: {levels(DELTA_GAN)[3]:.4f}")
print(f"rho, GaN end at {T_COLD:.0f} K: {rho_of(thermal_weight(DELTA_GAN, T_COLD)):.3f}")
print(f"Main case x = {X_MAIN}: a = {1e3*(d_main-SO/3)/2:.2f} meV, "
      f"R = {1e3*(e7p-e7m)/2:.2f} meV")
print(f"Main case: G7+ above G9 by {1e3*(e7p-e9):.1f} meV")
print(f"Main case: I_par/I_perp at 300 K = {2*w_main/(1-w_main):.0f}")
print(f"Switch composition, relaxed: x = {x_relaxed:.3f}")
print(f"Masses (m0): light {M_LIGHT}, heavy {M_HEAVY}, electron {M_EL}")
print(f"rho with all k at 300 K: GaN end {rho_of(wk_gan):.3f}, main {rho_of(wk_main):.3f}")
print(f"Change of main rho on doubling k mesh: {abs(rho_of(wk_fine)-rho_of(wk_main)):.1e}")
print(f"Axial ratio c/a: GaN {CA_GAN:.3f}, AlN {CA_ALN:.3f}")
print(f"Shift of delta from c/a alone: {1e3*shift_ca:.0f} meV "
      f"of {1e3*(DELTA_ALN-DELTA_GAN):.0f} meV")
print(f"D3 = {D3:.1f} eV, D4 = {D4:.1f} eV, C13/C33 = {C13_C33}")
print(f"Lattice constant a: GaN {A_GAN} nm, AlN {A_ALN} nm")
for x in (0.5, X_MAIN):
    d = delta_alloy(x) + strain_shift(x)
    print(f"Strained on AlN, x = {x}: eps_xx {100*strain_xx(x):.2f} %, shift "
          f"{1e3*strain_shift(x):.0f} meV, delta {1e3*d:.0f} meV, "
          f"rho {rho_of(thermal_weight(d, T_ROOM)):.3f}")
print(f"Switch composition, strained on AlN: x = {x_strained:.3f}")
print(f"Hard-wall well 3 nm: shift of delta +{1e3*well_coeff/9:.0f} meV")
print(f"Hard-wall width that cancels delta at x = {X_MAIN}: {width_switch:.2f} nm")
print(f"Switch at 300 K if squared dipole ratio is {ratio_p}: x = {x_unequal:.3f}")
print(f"Effective valence density of states, main case: {n_v:.2e} cm^-3")
print(f"Refractive index {N_REFR}; critical angle {np.degrees(np.arccos(cos_c)):.1f} deg")
print(f"Escape through c face: dipole along c {100*esc_z:.2f} %, "
      f"in plane {100*esc_xy:.2f} %")
print(f"Escape at 300 K: GaN end {100*(w_gan*esc_z+(1-w_gan)*esc_xy):.2f} %, "
      f"main {100*(w_main*esc_z+(1-w_main)*esc_xy):.2f} %")
print("tests ok")
```

Running it gives:

```
Crystal field, GaN end: 10 meV; AlN end: -200 meV
Spin-orbit splitting: 20 meV
Thermal energy at 300 K: 25.85 meV
x | delta, G9, G7+, G7- (meV) | top-state w | mean w, rho at 300 K
0.0 | 10.0, 16.67, 11.24, -7.91 | 0.0000 | 0.2556, -0.186
0.2 | -32.0, -25.33, 2.18, -40.84 | 0.9494 | 0.6250, 0.538
0.5 | -95.0, -88.33, 0.87, -102.53 | 0.9916 | 0.9445, 0.943
0.8 | -158.0, -151.33, 0.54, -165.20 | 0.9968 | 0.9923, 0.992
1.0 | -200.0, -193.33, 0.43, -207.10 | 0.9979 | 0.9971, 0.997
Z weight of upper G7 at delta = 0: 0.6667
rho of that state alone: 0.600
Z weight of upper G7 at GaN end: 0.4130
rho, GaN end at 10 K: -0.997
Main case x = 0.8: a = -82.33 meV, R = 82.87 meV
Main case: G7+ above G9 by 151.9 meV
Main case: I_par/I_perp at 300 K = 259
Switch composition, relaxed: x = 0.048
Masses (m0): light 0.25, heavy 3.0, electron 0.3
rho with all k at 300 K: GaN end -0.177, main 0.987
Change of main rho on doubling k mesh: 0.0e+00
Axial ratio c/a: GaN 1.626, AlN 1.600
Shift of delta from c/a alone: -129 meV of -210 meV
D3 = 8.0 eV, D4 = -4.0 eV, C13/C33 = 0.25
Lattice constant a: GaN 0.319 nm, AlN 0.311 nm
Strained on AlN, x = 0.5: eps_xx -1.27 %, shift 152 meV, delta 57 meV, rho -0.788
Strained on AlN, x = 0.8: eps_xx -0.51 %, shift 61 meV, delta -97 meV, rho 0.946
Switch composition, strained on AlN: x = 0.612
Hard-wall well 3 nm: shift of delta +153 meV
Hard-wall width that cancels delta at x = 0.8: 2.95 nm
Switch at 300 K if squared dipole ratio is 0.9: x = 0.061
Effective valence density of states, main case: 5.85e+19 cm^-3
Refractive index 2.4; critical angle 24.6 deg
Escape through c face: dipole along c 0.60 %, in plane 6.52 %
Escape at 300 K: GaN end 5.01 %, main 0.65 %
tests ok
```
